# Three-isotope slopes for oxygen: two mass laws and what they exclude

A process-gas volume holds carbon dioxide and water vapour, and the two exchange oxygen atoms. Oxygen has three stable isotopes, so each exchange gives two fractionation factors, one for $^{17}$O and one for $^{18}$O. Their ratio on a logarithmic scale depends on how the atomic mass enters the process. This text derives that ratio for two laws, equilibrium at the first quantum correction and a classical one-way flux. It then proves an upper bound that both obey.

## 1. Definitions

Let $m_{16}, m_{17}, m_{18}$ be the isotope masses, and let a star stand for 17 or 18. The rare isotopes are present in trace amounts, so a molecule carries at most one of them.

- For equilibrium, $\alpha_*$ is the atomic ratio $^*$O/$^{16}$O in CO$_2$ divided by that in water.
- For a one-way process, $\alpha_*$ is the rate constant of the labelled molecule divided by that of the unlabelled one.

The three-isotope exponent, or slope, is

$$s=\frac{\ln\alpha_{17}}{\ln\alpha_{18}},\qquad \alpha_{18}\neq 1 .$$

Inverting the definition of $\alpha$ changes the sign of both logarithms and leaves $s$ unchanged.

## 2. Equilibrium exchange

**Premises.** All isotopologues share one potential energy surface. Translation and rotation are classical, and vibrations are harmonic and quantised. Energies are counted from the potential minimum.

The exchange reaction is

$$\mathrm{C^{16}O_2+H_2{}^*O\rightleftharpoons C^{16}O\,{}^*O+H_2{}^{16}O}.$$

Its equilibrium constant $K$ is the product of the partition functions $Q$ on the right over those on the left.

**Step 1: separate the classical part.** A harmonic mode of angular frequency $\omega$ has $u=\hbar\omega/k_BT$. Its quantum partition function is $\sum_{n\ge0}e^{-(n+1/2)u}=1/(2\sinh(u/2))$, and its classical one is $1/u$. The quotient is $(u/2)/\sinh(u/2)$, hence

$$Q=Q_{\rm cl}\prod_i\frac{u_i/2}{\sinh(u_i/2)} .$$

The classical factor is a momentum integral times a configuration integral, divided by the symmetry number $\sigma$. The momentum integral gives $m_a^{3/2}$ for each atom $a$. Both sides of the reaction hold the same atoms, so these powers cancel in $K$, and so do the nuclear spin factors. The configuration integrals contain no mass and cancel as well.

**Step 2: remove the symmetry number.** C$^{16}$O$_2$ has $\sigma=2$ and C$^{16}$O$^*$O has $\sigma=1$, while $\sigma$ of water does not change. This puts a factor 2 into $K$. The atomic ratio in CO$_2$ is $[\mathrm{CO^*O}]/(2[\mathrm{CO_2}])$, so $\alpha_*=K/2$ and the factor drops out:

$$\alpha_*=\frac{\beta_*(\mathrm{CO_2})}{\beta_*(\mathrm{H_2O})},\qquad
\beta_*=\prod_i\frac{u_i^*/2}{\sinh(u_i^*/2)}\,\frac{\sinh(u_i/2)}{u_i/2}.$$

**Step 3: expand at high temperature.** For $u<2\pi$ the series

$$\ln\frac{u/2}{\sinh(u/2)}=-\frac{u^2}{24}+\frac{u^4}{2880}-\dots$$

converges. Therefore

$$\ln\beta_*=\frac1{24}\sum_i\left(u_i^2-u_i^{*2}\right)-\frac1{2880}\sum_i\left(u_i^4-u_i^{*4}\right)+\dots$$

The first sum is the first quantum correction.

**Step 4: evaluate the sum without solving for the modes.** The squared frequencies are the eigenvalues of $M^{-1/2}\Phi M^{-1/2}$, where $\Phi$ is the matrix of second derivatives of the potential and $M$ is the diagonal mass matrix. The sum of the eigenvalues is the trace:

$$\sum_i\omega_i^2=\sum_a\frac{f_a}{m_a},\qquad f_a=\frac{\partial^2V}{\partial x_a^2}+\frac{\partial^2V}{\partial y_a^2}+\frac{\partial^2V}{\partial z_a^2}.$$

Translations and rotations have eigenvalue zero and add nothing. Replacing one oxygen atom changes a single term of the trace, so

$$\sum_i(\omega_i^2-\omega_i^{*2})=f_{\rm O}\left(\frac1{m_{16}}-\frac1{m_*}\right).$$

**Step 5: form the slope.** With $\Delta f=f_{\rm O}(\mathrm{CO_2})-f_{\rm O}(\mathrm{H_2O})$, the leading term is

$$\ln\alpha_*=\frac{\hbar^2\,\Delta f}{24\,k_B^2T^2}\left(\frac1{m_{16}}-\frac1{m_*}\right).$$

The prefactor is the same for both isotopes. For $\Delta f\neq0$ it cancels:

$$\boxed{\;\theta=\frac{1/m_{16}-1/m_{17}}{1/m_{16}-1/m_{18}}\;}$$

The given masses are 15.99491462, 16.99913176 and 17.99915961 amu, and they yield $\theta=$ 0.5305. Force constants and temperature have dropped out.

One condition deserves attention. The leading term has to dominate in the *difference* of the two $\ln\beta_*$. If $f_{\rm O}$ is nearly equal in the two molecules, the $T^{-2}$ terms nearly cancel and the $T^{-4}$ terms can take over, even when they are small in each molecule by itself.

### A check on explicit modes

Take a model CO$_2$ molecule with its axis along $x$, oxygen atoms 1 and 2, and the potential

$$V=\frac k2\left[(x_1-x_C)^2+(x_2-x_C)^2\right]+\frac b2\left[(y_1+y_2-2y_C)^2+(z_1+z_2-2z_C)^2\right].$$

Here $f_{\rm O}=k+2b$. Let $k=$ 100 eV/Å$^2$ and $b=$ 4 eV/Å$^2$, both assumed, at a temperature of 1500 K. The carbon mass is 12 amu. Solving for the two stretching and two bending modes of each isotopologue, and inserting them in the full product for $\beta_*$, gives $\ln\beta_{18}=$ 0.00745. The leading term gives 0.00784. The slope $\ln\beta_{17}/\ln\beta_{18}$ from the full product is 0.5302, against the limit 0.5305.

## 3. Classical one-way flux

**Premises.** Molecules cross a dividing surface with a thermal velocity distribution and do not return. The motion across the surface has an effective mass $\mu$. The density at the surface, per molecule present, is the same for all isotopologues, and so is the chance that a crossing leads to reaction.

The mean one-way velocity is

$$\int_0^\infty v\sqrt{\frac{\mu}{2\pi k_BT}}\;e^{-\mu v^2/2k_BT}\,dv=\sqrt{\frac{k_BT}{2\pi\mu}} .$$

The rate constant is this velocity times factors that do not depend on the isotope. Thus $\alpha_*=(\mu_{16}/\mu_*)^{1/2}$, and the exponent $1/2$ cancels in the slope:

$$\boxed{\;\lambda=\frac{\ln(\mu_{17}/\mu_{16})}{\ln(\mu_{18}/\mu_{16})}\;}$$

The mass to insert is the mass that moves. For a molecule that flies to a wall it is the molecular mass. For a collision between two free molecules it is their reduced mass. Both cases are covered by

$$\mu(m)=\frac{(m+r)\,P}{m+r+P},$$

where $m$ is the isotope mass, $r\ge0$ is the mass of the other atoms in the same molecule, and $P$ is the mass of the collision partner. A wall corresponds to $P\to\infty$, which gives $\mu=m+r$.

| Moving unit | Slope |
|---|---|
| Single O atom to a wall | 0.516 |
| O$_2$ molecule to a wall | 0.509 |
| CO$_2$ molecule to a wall | 0.507 |
| CO$_2$ (labelled) against H$_2$O | 0.511 |

## 4. Why neither law gives a slope near 1

Both slopes have the form

$$S[g]=\frac{g(m_{17})-g(m_{16})}{g(m_{18})-g(m_{16})}$$

with an increasing function $g$. The equilibrium law has $g=-1/m$, and the kinetic law has $g=\ln\mu(m)$.

**Comparison rule.** If $q(m)=g_1'(m)/g_2'(m)$ decreases with $m$, then $S[g_1]>S[g_2]$.

*Proof.* Let $A_j$ be the increase of $g_j$ from $m_{16}$ to $m_{17}$, and $B_j$ its increase from $m_{17}$ to $m_{18}$. On the first interval $q>q(m_{17})$ apart from the end point, hence

$$A_1=\int_{m_{16}}^{m_{17}}q\,g_2'\,dm>q(m_{17})\,A_2 .$$

On the second interval $q<q(m_{17})$ apart from the end point, hence $B_1<q(m_{17})\,B_2$. It follows that $B_1/A_1<B_2/A_2$. Since $S[g_j]=1/(1+B_j/A_j)$, the rule is proved.

**Upper bound.** For the kinetic law,

$$\frac{d\ln\mu}{dm}=\frac1{m+r}-\frac1{m+r+P}=\frac{P}{(m+r)(m+r+P)} .$$

Compare it with $g_1=-1/m$, whose derivative is $1/m^2$:

$$q(m)=\frac{(m+r)(m+r+P)}{P\,m^2}=\frac1P\left(1+\frac rm\right)\left(1+\frac{r+P}m\right).$$

This decreases with $m$, so $\lambda<\theta$. For a wall, $q=(m+r)/m^2$ also decreases, and the conclusion is the same.

**Lower bound.** Compare $g_1=\ln\mu$ with $g_2=m$. Then $q=d\ln\mu/dm$, which decreases with $m$. Together,

$$\frac{m_{17}-m_{16}}{m_{18}-m_{16}}<\lambda<\theta .$$

In numbers, every kinetic slope of this class lies between 0.5010 and 0.5305. The equilibrium slope is the upper end of that range. A slope near 1 therefore cannot come from either law alone.

## 5. What happens when both laws act

Suppose a pool of CO$_2$ is first equilibrated and then sampled by a one-way step. The factors multiply, so their logarithms add. Write $E$ for the equilibrium part of $\ln\alpha_{18}$ and $N$ for the kinetic part. The combined slope is

$$s=\frac{\theta E+\lambda N}{E+N}=\theta-(\theta-\lambda)\frac{N}{E+N}.$$

If $E$ and $N$ have the same sign, $s$ is a weighted mean of $\theta$ and $\lambda$ and stays within the bounds of Section 4. If they have opposite signs, $s$ leaves the interval between $\lambda$ and $\theta$. A slope near 1 then requires two parts that are large compared with their sum and nearly cancel. For a given $\ln\alpha_{18}=E+N$, the size of the kinetic part decides whether this is possible, and the kinetic law supplies that size:

$$N=-\frac12\ln\frac{\mu_{18}}{\mu_{16}} .$$

## 6. Illustration: CO$_2$ and water vapour

In a process-gas volume, CO$_2$ exchanges oxygen with water vapour, and the product is then sampled through one collision-controlled step between CO$_2$ and H$_2$O. The made-up readings are

$\ln\alpha_{17}=$ 0.019 and $\ln\alpha_{18}=$ 0.020, each with an error of at most 0.0002.

**Measured slope.** The quotient is $s=$ 0.950. The smallest value that the errors allow is

$$s_{\min}=\frac{\ln\alpha_{17}-\delta}{\ln\alpha_{18}+\delta},$$

with $\delta$ the error bound. This is 0.931, which exceeds $\theta=$ 0.5305. By Section 4, neither law alone accounts for the readings.

**Both laws together.** With a hydrogen mass of 1.00782503 amu, the reduced masses of CO$_2$ and H$_2$O give $\lambda=$ 0.5106 and $N=$ −0.00637. The equilibrium part needed to reach the measured $\ln\alpha_{18}$ is $E=\ln\alpha_{18}-N=$ 0.0264. The predicted slope is then

$$s=\theta-(\theta-\lambda)\frac{N}{\ln\alpha_{18}},$$

which equals 0.537. Since $N$ is negative, the prediction is largest at the smallest $\ln\alpha_{18}$ that the errors allow, where it is 0.537. That is still below $s_{\min}$.

**Size of the cancellation.** To reach the measured slope, the kinetic part would have to be

$$N_{\rm req}=-\frac{s-\theta}{\theta-\lambda}\,\ln\alpha_{18},$$

or −0.421. This is 66 times what one collision step provides. The readings therefore rule out first-quantum-correction equilibrium, a classical collision step, and the sequence of one of each.